# Broadening and embedding for the density of states at a graphene vacancy: verification in Python

```python
"""Vacancy in an infinite honeycomb lattice from a 4x4 Dyson matrix.

Result under test: with g the Green function of the perfect lattice and V a
change confined to the vacant site and its three neighbours (set D),
    G = g + g V (1 - g_DD V)^-1 g,
and for the bare vacancy G_rr = g_rr - g_r0 g_0r / g_00 outside site 0.
Symbols: T hopping (eV), A lattice constant (nm), z = E + i*eta (eV),
LDOS = -Im G_rr / pi (states per eV, per site, per spin).
A site is (m, n, s): cell indices m, n and sublattice s (0 = A, 1 = B).
A(m,n) is bonded to B(m,n), B(m+1,n) and B(m,n+1).
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.integrate import simpson
from scipy import constants as const

T = 2.7
A = 0.246
HV = np.sqrt(3) * A * T / 2          # hbar * Dirac velocity, eV nm
LINKS = [(0, 0), (1, 0), (0, 1)]
VAC = (0, 0, 0)
D = [VAC] + [(i, j, 1) for i, j in LINKS]
NEAR = D[1]


def position(m, n, s):
    u, v = m - s / 3, n - s / 3
    return A * (u + v / 2), A * np.sqrt(3) / 2 * v


def distance(site):
    return float(np.hypot(*position(*site)))


def ldos(green_value):
    return -np.imag(green_value) / np.pi


def bloch_integral(m, n, w, points):
    """Zone average of exp(i(k1 m + k2 n)) / (w - |f|^2), k2 by residues."""
    k = 2 * np.pi * (np.arange(points) + 0.5) / points
    c = 2 * np.cos(k / 2)
    phase = np.exp(1j * k * (m + n / 2))
    out = []
    for part in np.array_split(w, len(w) * points // 400000 + 1):
        if len(part) == 0:
            continue
        big = part[:, None] - 1 - c**2
        s = np.sqrt((big - 2 * c) * (big + 2 * c))
        s = np.where(abs(big + s) < abs(big - s), -s, s)
        x = 2 * c / (big + s)
        out.append((phase * x**abs(n) / s).mean(axis=1))
    return np.concatenate(out)


def green(p, q, z, tp=0.0):
    """Perfect-lattice g between sites p and q; tp = second-neighbour hopping."""
    z = np.atleast_1d(np.asarray(z, complex))
    same = p[2] == q[2]
    sign = 1 if p[2] == 0 else -1
    shifts = [(0, 0)] if same else [(sign * i, sign * j) for i, j in LINKS]
    points = int(40 * T / z.imag.min()) + 200
    if tp == 0:
        poles = [((z / T)**2, z / T**2 if same else -1 / T)]
    else:
        b = 2 * tp * (z - 3 * tp) - T**2
        root = np.sqrt(b * b - 4 * tp**2 * (z - 3 * tp)**2)
        f_far = (-b + root) / (2 * tp**2)
        f_low = (z - 3 * tp)**2 / (tp**2 * f_far)
        poles = []
        for fi, fj in ((f_low, f_far), (f_far, f_low)):
            top = z + tp * (fi - 3) if same else -T
            poles.append((fi, -top / (tp**2 * (fi - fj))))
    total = 0
    for w, weight in poles:
        for i, j in shifts:
            total = total + weight * bloch_integral(
                p[0] - q[0] + i, p[1] - q[1] + j, w, points)
    return total


def defect_block(z, g00):
    """All 16 elements of g_DD from the single function g00."""
    near = (1 - z * g00) / (3 * T)
    far = (-z * near / T - g00) / 2
    block = np.empty((len(z), 4, 4), complex)
    block[:] = far[:, None, None]
    block[:, 0, :] = near[:, None]
    block[:, :, 0] = near[:, None]
    for i in range(4):
        block[:, i, i] = g00
    return block


def defect_potential(shift=0.0, bond=0.0):
    """Cut three bonds; shift neighbour energies; add hopping -bond on one pair."""
    v = np.zeros((4, 4))
    v[0, 1:] = v[1:, 0] = T
    v[1, 1] = v[2, 2] = v[3, 3] = shift
    v[1, 2] = v[2, 1] = -bond
    return v


def dressed(z, g00, v):
    block = defect_block(z, g00)
    return np.linalg.solve(np.eye(4) - block @ v, block)


def vacancy_green(site, z, tp=0.0):
    """Diagonal G at a site outside a bare vacancy (site removal)."""
    g00 = green(VAC, VAC, z, tp)
    return g00 - green(site, VAC, z, tp) * green(VAC, site, z, tp) / g00


def neighbour_closed(z, g00):
    return g00 - (1 - z * g00)**2 / (9 * T**2 * g00)


def make_cluster(radius):
    m_max = int(radius / (A * np.sqrt(3) / 2)) + 3
    r = np.arange(-m_max, m_max + 1)
    m, n = np.meshgrid(r, r, indexing="ij")
    index = -np.ones((2,) + m.shape, dtype=int)
    count = 0
    for s in (0, 1):
        inside = np.hypot(*position(m, n, s)) < radius
        number = int(inside.sum())
        index[s][inside] = count + np.arange(number)
        count += number
    rows, cols = [], []
    for i, j in LINKS:
        partner = np.roll(index[1], (-i, -j), (0, 1))
        ok = (index[0] >= 0) & (partner >= 0)
        rows.append(index[0][ok])
        cols.append(partner[ok])
    rows, cols = np.concatenate(rows), np.concatenate(cols)
    adj = sp.coo_matrix((np.ones(len(rows)), (rows, cols)),
                        shape=(count, count)).tocsr()
    return (adj + adj.T).tocsr(), index, m_max


def cluster_green(cluster, z, site, v=None, tp=0.0):
    """Same quantity by sparse inversion of a finite cluster with the site deleted."""
    adj, index, m_max = cluster
    size = adj.shape[0]

    def lookup(p):
        return int(index[p[2], p[0] + m_max, p[1] + m_max])

    ham = -T * adj
    if tp:
        second = (adj @ adj).tocsr()
        second.setdiag(0)
        ham = ham - tp * second
    if v is not None:
        ids = [lookup(p) for p in D[1:]]
        ham = ham + sp.coo_matrix(
            (v[1:, 1:].ravel(), (np.repeat(ids, 3), np.tile(ids, 3))),
            shape=(size, size)).tocsr()
    vac = lookup(VAC)
    keep = np.delete(np.arange(size), vac)
    mat = (z * sp.identity(size, dtype=complex, format="csr") - ham).tocsr()
    mat = mat[keep][:, keep].tocsc()
    pos = lookup(site)
    pos -= int(pos > vac)
    rhs = np.zeros(size - 1, complex)
    rhs[pos] = 1
    lu = splu(mat, permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.0,
              options={"SymmetricMode": True})
    return lu.solve(rhs)[pos]


def small_g00(z):
    return -z * np.log(-9 * T**2 / z**2) / (np.sqrt(3) * np.pi * T**2)


# --- Perfect-lattice functions against a plain two-dimensional Bloch sum
z_test = 0.5 + 0.4j
k = 2 * np.pi * np.arange(160) / 160
k1, k2 = np.meshgrid(k, k, indexing="ij")
f = 1 + np.exp(1j * k1) + np.exp(1j * k2)
for tp in (0.0, 0.1):
    h = np.zeros(k1.shape + (2, 2), complex)
    h[..., 0, 0] = h[..., 1, 1] = -tp * (abs(f)**2 - 3)
    h[..., 0, 1], h[..., 1, 0] = -T * f, -T * f.conj()
    resolvent = np.linalg.inv(z_test * np.eye(2) - h)
    for p in ((0, 0, 0), (1, 0, 0), (2, -1, 1), (0, 1, 1)):
        direct = (np.exp(1j * (k1 * p[0] + k2 * p[1]))
                  * resolvent[..., p[2], 0]).mean()
        assert abs(direct - green(p, VAC, z_test, tp)[0]) < 1e-7

# --- The 4x4 block from g00 alone, against separately computed elements
zs = np.array([z_test])
g_test = green(VAC, VAC, zs)
block_direct = np.array([[green(p, q, zs)[0] for q in D] for p in D])
assert np.allclose(defect_block(zs, g_test)[0], block_direct, atol=1e-10)

# --- Cut bonds decouple the site and agree with the site-removal formula
bare = defect_potential()
G_bare = dressed(zs, g_test, bare)[0]
assert abs(G_bare[0, 0] - 1 / z_test) < 1e-10
assert abs(G_bare[1, 1] - neighbour_closed(zs, g_test)[0]) < 1e-10
assert abs(G_bare[1, 1] - vacancy_green(NEAR, zs)[0]) < 1e-10

# --- Dyson results against inversion of a finite cluster, strong broadening
medium = make_cluster(10.0)
altered = defect_potential(shift=-0.3, bond=0.5)
outside = (2, 1, 1)
g_out = np.array([green(outside, q, zs)[0] for q in D])
T_matrix = altered @ np.linalg.inv(np.eye(4) - block_direct @ altered)
G_out = g_test[0] + g_out @ T_matrix @ g_out
pairs = [
    (G_bare[1, 1], cluster_green(medium, z_test, NEAR)),
    (dressed(zs, g_test, altered)[0][1, 1],
     cluster_green(medium, z_test, NEAR, altered)),
    (G_out, cluster_green(medium, z_test, outside, altered)),
    (vacancy_green(NEAR, zs, 0.1)[0],
     cluster_green(medium, z_test, NEAR, tp=0.1)),
]
worst_strong = max(abs(x - y) / abs(y) for x, y in pairs)
assert worst_strong < 1e-4

# --- Low-energy form of g00 and the weight of the resonance
z_low = np.array([0.01 + 0.01j])
low_error = abs(small_g00(z_low) / green(VAC, VAC, z_low) - 1)[0]
assert low_error < 1e-3
nodes, weights = np.polynomial.legendre.leggauss(10)
resonance_weight = []
for window in (0.01, 0.1):
    phi = np.pi * (nodes + 1) / 2
    zc = window * np.exp(1j * phi)
    Gc = neighbour_closed(zc, green(VAC, VAC, zc))
    full = np.sum(weights * np.pi / 2 * (Gc * zc).real) / np.pi
    log_term = np.log(9 * T**2 / window**2)
    law = np.arctan(np.pi / log_term) / (3 * np.sqrt(3))
    assert abs(full / law - 1) < 0.01
    resonance_weight.append((window, full, law))

# --- Envelope a/(pi t r) of g_r0 on distant B sites (three valley phases)
z_far = np.array([0.001j])
far_sites = [(m, 0, 1) for m in (60, 61, 62)]
scaled = [distance(p) * abs(green(p, VAC, z_far)[0]) for p in far_sites]
envelope = np.sqrt(2 / 3 * np.sum(np.square(scaled)))
envelope_law = A / (np.pi * T)
assert abs(envelope / envelope_law - 1) < 0.03

# --- Convergence of finite clusters
eta = 0.1
energies = np.array([0.0, 0.2, 0.5])
exact = ldos(vacancy_green(NEAR, energies + 1j * eta))
convergence = []
for radius in (5.0, 10.0, 15.0, 20.0):
    cluster = make_cluster(radius)
    finite = np.array([ldos(cluster_green(cluster, e + 1j * eta, NEAR))
                       for e in energies])
    error = np.max(abs(finite / exact - 1))
    damping = np.exp(-2 * eta * radius / HV)
    assert error < 10 * damping
    convergence.append((radius, cluster[0].shape[0] - 1, finite[0],
                        error, damping))
assert convergence[-1][3] < 0.01
assert convergence[-1][3] < convergence[0][3] / 20
error_02 = abs(finite[1] / exact[1] - 1)
z_sharp = 0.2 + 0.02j
sharp_exact = ldos(vacancy_green(NEAR, z_sharp))[0]
sharp_finite = ldos(cluster_green(cluster, z_sharp, NEAR))
error_sharp = abs(sharp_finite / sharp_exact - 1)
assert error_sharp > error_02

# --- Worked example: LDOS against energy and against distance
table_E = np.array([0.0, 0.05, 0.1, 0.2, 0.5, 1.0])
table_z = table_E + 0.01j
table_g = green(VAC, VAC, table_z)
table_vac = ldos(dressed(table_z, table_g, bare)[:, 1, 1])
table_host = ldos(table_g)
map_z = np.array([0.02j])
host_zero = ldos(green(VAC, VAC, map_z))[0]
map_sites = [NEAR, (1, 0, 0), (1, 1, 1), (4, 0, 1), (8, 0, 1), (4, 0, 0)]
map_rows = [("AB"[p[2]], distance(p), ldos(vacancy_green(p, map_z))[0])
            for p in map_sites]
assert all(value < host_zero for kind, r, value in map_rows if kind == "A")

# --- Neglected effects: peak positions at eta = 0.02 eV
# The second-neighbour hopping has the same sign as the first-neighbour one.
# The opposite sign, which widens the upper band as in graphene, puts the
# peak above the Dirac point instead of below it.
grid = np.linspace(-0.6, 0.6, 601)
grid_z = grid + 0.02j
grid_g = green(VAC, VAC, grid_z)


def peak(v):
    return grid[np.argmax(ldos(dressed(grid_z, grid_g, v)[:, 1, 1]))]


peak_bare = peak(bare)
assert abs(peak_bare) < 0.003
BOND = 0.5
peak_bond = peak(defect_potential(bond=BOND))
TP = 0.1
offset = np.linspace(-0.3, 0.15, 226)
peak_tp = offset[np.argmax(ldos(
    vacancy_green(NEAR, 3 * TP + offset + 0.02j, TP)))]


def imaginary_axis(floor):
    x, w = np.polynomial.legendre.leggauss(200)
    lo, hi = np.log(floor), np.log(1e3)
    y = np.exp(lo + (hi - lo) * (x + 1) / 2)
    z = 1j * y
    g = small_g00(z)
    large = y > 0.02
    g[large] = green(VAC, VAC, z[large])
    return z, g, w * (hi - lo) / 2 * y


def occupation(axis, shift):
    """Filling of one neighbour, one spin, Fermi level at the Dirac point."""
    z, g, w = axis
    G = dressed(z, g, defect_potential(shift))[:, 1, 1]
    return 0.5 + np.sum(w * G.real) / np.pi


# The axis integral against direct integration of the broadened LDOS
real_E = np.linspace(-40, 0, 4001)
real_z = real_E + 0.05j
real_G = dressed(real_z, green(VAC, VAC, real_z), defect_potential(-0.3))
real_n = simpson(ldos(real_G[:, 1, 1]), x=real_E) + 0.05 / (np.pi * 40)
assert abs(real_n - occupation(imaginary_axis(0.05), -0.3)) < 2e-4

U = 3.0
axis = imaginary_axis(1e-4)
moment = 0.3
for _ in range(200):
    moment = 2 * occupation(axis, -U * moment / 2) - 1
assert abs(2 * occupation(axis, -U * moment / 2) - 1 - moment) < 1e-6
spin_split = 2 * abs(peak(defect_potential(-U * moment / 2)))
kT_width = 2 * np.log(3 + 2 * np.sqrt(2)) * const.k / const.e

# --- Output
print(f"hopping t = {T} eV, lattice constant a = {A} nm")
print(f"hbar*v = {HV:.4f} eV nm, v = {HV*1e-9*const.e/const.hbar:.3e} m/s")
print(f"worst Dyson-cluster difference, eta 0.4 eV: {worst_strong:.1e}")
print(f"low-energy g00, relative error at |z|=0.014 eV, equal real and imaginary parts: {low_error:.1e}")
print("LDOS in 1/eV per site per spin throughout")
print("Neighbour of vacancy, eta = 0.01 eV: E (eV), LDOS, perfect lattice")
for e, a_, b_ in zip(table_E, table_vac, table_host):
    print(f"  {e:5.2f}  {a_:9.5f}  {b_:9.5f}")
print("E = 0, eta = 0.02 eV: sublattice, distance (nm), LDOS")
for kind, r, value in map_rows:
    print(f"  {kind}  {r:6.3f}  {value:.6f}")
print(f"  perfect lattice  {host_zero:.6f}")
print("Weight on one neighbour, without broadening: window +-eV, full, low-energy law")
for window, full, law in resonance_weight:
    print(f"  {window:5.2f}  {full:.5f}  {law:.5f}")
print(f"r*|g_r0| envelope near {distance(far_sites[1]):.1f} nm: "
      f"{envelope:.5f} nm/eV, law {envelope_law:.5f} nm/eV")
print("Infinite lattice, neighbour, eta = 0.1 eV: E (eV), LDOS")
for e, value in zip(energies, exact):
    print(f"  {e:4.1f}  {value:.6f}")
print("Clusters: R (nm), sites, LDOS(E=0), max rel. error, exp(-2 eta R/hv)")
for radius, size, value, error, damping in convergence:
    print(f"  {radius:4.0f}  {size:6d}  {value:.6f}  {error:.2e}  {damping:.2e}")
print(f"R = 20 nm, E = 0.2 eV: rel. error {error_02:.2e} at eta 0.1 eV")
print(f"  and {error_sharp:.2e} at eta 0.02 eV")
print(f"  there LDOS: infinite {sharp_exact:.5f}, cluster {sharp_finite:.5f}")
print("Neglected effects (peaks read at eta = 0.02 eV, grid 0.002 eV)")
print(f"  bare vacancy peak: {abs(peak_bare):.3f} eV")
print(f"  second-neighbour hopping of the same sign as t, {TP} eV: peak {peak_tp:.3f} eV from Dirac point")
print(f"  bond {BOND} eV between two neighbours: peak {peak_bond:.3f} eV")
print(f"  U = {U} eV: moment per neighbour {moment:.3f} (n_up - n_down)")
print(f"  U = {U} eV: spin splitting of the peak {spin_split:.3f} eV")
print(f"  thermal full width at half maximum: {kT_width*300:.4f} eV at 300 K, "
      f"{kT_width*5:.5f} eV at 5 K")
print("PASS")
```

It prints:

```
hopping t = 2.7 eV, lattice constant a = 0.246 nm
hbar*v = 0.5752 eV nm, v = 8.739e+05 m/s
worst Dyson-cluster difference, eta 0.4 eV: 2.0e-07
low-energy g00, relative error at |z|=0.014 eV, equal real and imaginary parts: 8.2e-06
LDOS in 1/eV per site per spin throughout
Neighbour of vacancy, eta = 0.01 eV: E (eV), LDOS, perfect lattice
   0.00    1.43781    0.00107
   0.05    0.16203    0.00192
   0.10    0.08787    0.00307
   0.20    0.05649    0.00549
   0.50    0.04311    0.01305
   1.00    0.04788    0.02666
E = 0, eta = 0.02 eV: sublattice, distance (nm), LDOS
  B   0.142  0.803102
  A   0.246  0.001580
  B   0.284  0.549697
  B   0.864  0.048099
  B   1.846  0.002073
  A   0.984  0.001754
  perfect lattice  0.001927
Weight on one neighbour, without broadening: window +-eV, full, low-energy law
   0.01  0.04434  0.04434
   0.10  0.06632  0.06607
r*|g_r0| envelope near 14.9 nm: 0.02895 nm/eV, law 0.02900 nm/eV
Infinite lattice, neighbour, eta = 0.1 eV: E (eV), LDOS
   0.0  0.225135
   0.2  0.087561
   0.5  0.051939
Clusters: R (nm), sites, LDOS(E=0), max rel. error, exp(-2 eta R/hv)
     5    3006  0.194788  1.35e-01  1.76e-01
    10   11997  0.223712  6.32e-03  3.09e-02
    15   26958  0.225382  2.41e-03  5.43e-03
    20   47970  0.225042  4.13e-04  9.55e-04
R = 20 nm, E = 0.2 eV: rel. error 3.55e-04 at eta 0.1 eV
  and 2.05e-01 at eta 0.02 eV
  there LDOS: infinite 0.06109, cluster 0.07361
Neglected effects (peaks read at eta = 0.02 eV, grid 0.002 eV)
  bare vacancy peak: 0.000 eV
  second-neighbour hopping of the same sign as t, 0.1 eV: peak -0.056 eV from Dirac point
  bond 0.5 eV between two neighbours: peak -0.062 eV
  U = 3.0 eV: moment per neighbour 0.089 (n_up - n_down)
  U = 3.0 eV: spin splitting of the peak 0.044 eV
  thermal full width at half maximum: 0.0911 eV at 300 K, 0.00152 eV at 5 K
PASS
```
